\section*{A Flat Wafer Can Carry Highly Stressed Films}

\section*{What curvature responds to}

\textbf{Q.} I deposited two metal films on a flat GaAs wafer and measured the bow again. My gauge resolves $0.1\,\mu$m, and the wafer is as flat as before. A stressed film bends its wafer, so my films must be free of stress.

\textbf{A.} Your premise holds for one uniform film. With two films, the wafer responds to their combined action. Let us find out which combination that is.

\textbf{Q.} What do you assume?

\textbf{A.} The layers are linear elastic, well bonded and laterally uniform, and the stress is the same in all in-plane directions. The wafer is free of external load, its deflection is small, and we look away from its edge. Let $z$ run from the wafer's mid-plane towards the films, and let $K>0$ mean that the edges rise on the film side. Tension is positive.

A uniformly curved wafer has deflection $w=Kr^2/2$ and radial displacement $u=r(\varepsilon_0-Kz)$. The radial strain $\partial u/\partial r$ and the hoop strain $u/r$ are then both
\begin{equation}
\varepsilon(z)=\varepsilon_0-Kz ,
\end{equation}
and the shear strain $\partial u/\partial z+\partial w/\partial r=-Kr+Kr$ vanishes.

\textbf{Q.} And the stress?

\textbf{A.} The faces are free, so the normal stress is zero. For a cubic (001) wafer this means $2c_{12}\varepsilon+c_{11}\varepsilon_{zz}=0$, or $\varepsilon_{zz}=-2c_{12}\varepsilon/c_{11}$. The in-plane stress is then
\begin{equation}
\sigma=(c_{11}+c_{12})\varepsilon+c_{12}\varepsilon_{zz}=M_s\varepsilon,\qquad
M_s=c_{11}+c_{12}-\frac{2c_{12}^2}{c_{11}} .
\end{equation}
With rough GaAs values of 119 and 54 GPa, $M_s=173-49=124$ GPa.

Each film has its own biaxial modulus $M_i$ and a misfit strain $e_i$, so its stress is $M_i(\varepsilon+e_i)$. I write $\sigma_i=M_ie_i$ for the stress it would have on a flat, unstrained wafer. In the wafer $e=0$.

\textbf{Q.} What fixes $\varepsilon_0$ and $K$?

\textbf{A.} With no external load, the total force and the total moment across any section vanish: $\int\sigma\,dz=0$ and $\int\sigma z\,dz=0$. Define
\begin{equation}
(A,B,D)=\int M\,(1,z,z^2)\,dz,\qquad (N,P)=\int Me\,(1,z)\,dz .
\end{equation}
The two conditions become
\begin{align}
A\varepsilon_0-BK+N&=0, \label{force}\\
B\varepsilon_0-DK+P&=0. \label{moment}
\end{align}
Multiply (\ref{moment}) by $A$, (\ref{force}) by $B$, and subtract. The terms in $\varepsilon_0$ cancel, leaving $-(AD-B^2)K+AP-BN=0$, so
\begin{equation}
K=\frac{AP-BN}{AD-B^2}.
\end{equation}

To read this, introduce the modulus-weighted centroid $\bar z=B/A$. The numerator is $A(P-\bar zN)$. Since $\int M(z-\bar z)^2dz=D-2\bar zB+\bar z^2A=D-\bar zB$, the denominator is $A\int M(z-\bar z)^2dz$. For films of thickness $h_i$ with mid-planes at $z_i$, $N=\sum\sigma_ih_i$ and $P=\sum\sigma_ih_iz_i$. Hence
\begin{equation}
K=\frac{\sum_i\sigma_ih_i\,(z_i-\bar z)}{\int M(z-\bar z)^2dz}. \label{lever}
\end{equation}
Each film contributes its force per unit width, $\sigma_ih_i$, times its lever arm.

\textbf{Q.} My films are far thinner than the wafer.

\textbf{A.} Then, to leading order, $\bar z\to0$, every $z_i\to h_s/2$, and the denominator tends to $M_sh_s^3/12$, where $h_s$ is the wafer thickness:
\begin{equation}
K\simeq\frac{h_s}{2}\,\frac{12}{M_sh_s^3}\sum_i\sigma_ih_i
=\frac{6}{M_sh_s^2}\sum_i\sigma_ih_i . \label{thin}
\end{equation}
No physical constants appear in these equations, so they read the same in atomic units and in SI.

\section*{A flat wafer with two stressed films}

\textbf{Q.} So a flat wafer tells me that the sum is zero. Can the separate terms really be large?

\textbf{A.} Take a wafer 600 $\mu$m thick and 100 mm across. The lower film has thickness 400 nm, modulus 150 GPa and stress $+300$ MPa. The upper film has 100 nm, 400 GPa and $-1200$ MPa. The products are
\begin{align}
\sigma_1h_1&=(300\ \mathrm{MPa})(400\ \mathrm{nm})=+120\ \mathrm{N/m},\\
\sigma_2h_2&=(-1200\ \mathrm{MPa})(100\ \mathrm{nm})=-120\ \mathrm{N/m}.
\end{align}
With the lower film alone, (\ref{thin}) gives
\begin{equation}
K=\frac{6\times120}{(1.24\times10^{11})(6\times10^{-4})^2}\ \mathrm{m^{-1}}=0.0161\ \mathrm{m^{-1}} .
\end{equation}
Over the wafer radius $R=50$ mm the bow $KR^2/2$ is 20.1 $\mu$m. When the upper film is added, the bow changes by $-20.1\,\mu$m, and your gauge reads zero.

\textbf{Q.} Perhaps the two films relax each other once they are bonded together.

\textbf{A.} To relax, a film must change its length, and it is bonded to a wafer that hardly strains. The force balance gives final film stresses of $+300$ and $-1200$ MPa, changed by less than 2 kPa. In other units they are $0.00187$ and $-0.00749$ eV/\AA$^3$. The film forces balance each other, so almost none is left for the wafer to carry: its stress just below the films is 0.5 kPa. The wafer is nearly stress-free, and the films are not.

\textbf{Q.} Is there a quantity that does not cancel?

\textbf{A.} The elastic energy. Two equal in-plane stresses each do work on a strain $\sigma/M$, so the energy per volume is $2\times\frac12\sigma(\sigma/M)=\sigma^2/M$. Per unit area,
\begin{equation}
U=\sum_i\frac{h_i\sigma_i^2}{M_i}=0.24+0.36=0.60\ \mathrm{J/m^2}.
\end{equation}
Both terms are positive. If you halve both stresses, the products still cancel, but $U$ falls to 0.15 J/m$^2$. One curvature reading is one equation for two unknowns. For these thicknesses, any pair with $\sigma_2=-4\sigma_1$ satisfies it to leading order, and the stress-free pair is just one member of that family.

\section*{How flat is flat?}

\textbf{Q.} You keep saying ``to leading order''. Is the wafer truly flat when the products cancel?

\textbf{A.} Not quite, because the upper film has the longer lever arm. Put $\sigma_1h_1=S$ and $\sigma_2h_2=-S$. Then $N=0$, and $\bar z$ drops out of the numerator of (\ref{lever}). The mid-planes are $(h_1+h_2)/2$ apart, so
\begin{equation}
P=S(z_1-z_2)=-\frac{S(h_1+h_2)}{2},\qquad
K\simeq-\frac{6S(h_1+h_2)}{M_sh_s^3}.
\end{equation}
Relative to the lower film alone, this is $-(h_1+h_2)/h_s=-0.5/600\approx-8\times10^{-4}$. The remaining bow is $-17$ nm, well below what your gauge resolves. If the same two films are stacked in the opposite order, it becomes $+17$ nm.

\textbf{Q.} Could the curvature vanish completely with the stresses still there?

\textbf{A.} Within this linear model, yes. Set the numerator of (\ref{lever}) to zero:
\begin{equation}
\sigma_2=-\sigma_1\,\frac{h_1(z_1-\bar z)}{h_2(z_2-\bar z)} .
\end{equation}
With $\sigma_1$ held at 300 MPa this gives $\sigma_2=-1199$ MPa instead of $-1200$ MPa.

\textbf{Q.} All of this rests on your assumed form of the strain.

\textbf{A.} That form can be tested. A finite-element disc leaves the displacements free to vary through the thickness and along the radius. To make the lever-arm effect large, the films were given 0.08 and 0.02 of the wafer thickness, with the same moduli and stresses as before, a Poisson ratio of 0.3 in every layer, and a disc radius of 40 wafer thicknesses. Relative to the curvature with only the lower film stressed, cancelling products gave $-0.108$ both in the disc and from (\ref{lever}). With $\sigma_2$ chosen for exact flatness, the curvature in the interior of the disc was zero to the printed digits. For cancelling products the film stresses in its interior were $+305$ and $-1184$ MPa, and they had already reached these values two wafer thicknesses from the edge. Closer to the edge, the uniform solution should not be relied on. The disc is itself a linear calculation, so it tests the strain profile and not the assumption of small deflection. With only its lower film stressed it bows by more than half its thickness, where large-deflection terms would lower the curvature by several percent. For our wafer, whose bow is 0.03 of its thickness, they change it by less than 0.1\%.

\section*{Finding the hidden stress}

\textbf{Q.} Then how should I measure it?

\textbf{A.} Measure the curvature after each deposition. Solving (\ref{thin}) for one added film gives
\begin{equation}
\sigma_i\simeq\frac{M_sh_s^2}{6h_i}\,\Delta K_i,\qquad \frac{M_sh_s^2}{6}=7440\ \mathrm{N}.
\end{equation}
The first step, $\Delta K=0.01609$ m$^{-1}$, gives 119.7 N/m, or 299 MPa. The second, $-0.01610$ m$^{-1}$, gives $-119.8$ N/m, or $-1198$ MPa. Both lie within 0.3\% of the values put in; the difference comes from the finite film thickness that (\ref{thin}) neglects. The method requires that the second deposition does not alter the misfit strain of the first film; the small elastic change in its stress as the wafer unbends, from 299 to 300 MPa here, does no harm. If the stack is already finished, you can remove the upper film and measure the change, provided that the removal leaves the lower film as it was.

\textbf{Q.} Could I heat the wafer instead and see whether it bends?

\textbf{A.} It will usually bend, but that does not answer your question. Heating by $\Delta T$ changes the misfit strain of film $i$ by $(\alpha_s-\alpha_i)\Delta T$, where the $\alpha$ are expansion coefficients. From (\ref{thin}),
\begin{equation}
\Delta K\simeq\frac{6\,\Delta T}{M_sh_s^2}\sum_iM_ih_i(\alpha_s-\alpha_i).
\end{equation}
The initial stresses do not appear, so a pair that started stress-free would bend by the same amount, as long as the moduli are taken as independent of temperature. Take 6, 17 and 5 ppm/K for the wafer, lower film and upper film. The sum is $-0.66+0.04=-0.62$ N/m per kelvin, which makes $-31$ N/m for 50 K and a bow change of $-5.2\,\mu$m. The film stresses become $+218$ and $-1179$ MPa if everything stays elastic. Unless this sum happens to vanish (it does for film coefficients of 7 and 4.5 ppm/K), the flatness belongs to one temperature: at this rate, a change of 1 K already shifts the bow by the $0.1\,\mu$m that your gauge resolves.

\textbf{Q.} Does gravity disturb the reading?

\textbf{A.} Yes, by an amount that depends on the support. Suppose the wafer rests on its edge. Treat it as an isotropic plate with Poisson ratio $\nu=c_{12}/(c_{11}+c_{12})=0.31$, bending stiffness $F=M_sh_s^3/[12(1+\nu)]$ and weight per area $q$. The sag obeys $F\nabla^4w=q$, with no deflection and no moment at $r=R$. Try
\begin{equation}
w=\frac{q}{64F}\left[r^4-(1+c)R^2r^2+cR^4\right].
\end{equation}
Since $\nabla^4r^4=64$ and $\nabla^4r^2=0$, the plate equation holds, and $w(R)=0$. The moment condition $w''+\nu w'/r=0$ at $r=R$ reads $12+4\nu=2(1+c)(1+\nu)$, so $c=(5+\nu)/(1+\nu)$. For a density of 5300 kg/m$^3$ the central sag $cqR^4/(64F)$ is about 7 $\mu$m. This is a third of the single-film bow, so the wafer must be measured on the same support before and after deposition, and the readings subtracted.

\textbf{Q.} How close is your example to a real metallised wafer?

\textbf{A.} The wafer dimensions and film thicknesses are of a usual size for metallised GaAs. A tension of a few hundred MPa is ordinary for a metal film. A compression of 1200 MPa is at the high end, of the kind met in sputtered refractory metals. The film values are model parameters and describe no particular pair of metals. Real films also deviate from their nominal thickness: if the upper film is 1\% thicker at unchanged stress, the bow becomes $-0.22\,\mu$m, already more than the lever-arm remainder. Real metals may also yield or creep, and the elastic strains here, $0.2\%$ and $-0.3\%$, are large enough to make that a concern. If the lower film lost a tenth of its stress, the sum would change by $-12$ N/m and the bow by about $-2\,\mu$m. Patterning the films into lines breaks the lateral uniformity, and the balance then has to be worked out afresh.

\textbf{Q.} So what may I write in my report about the flat wafer?

\textbf{A.} That the stress--thickness products of the two films sum to zero within the resolution of the gauge. A bow of $0.1\,\mu$m corresponds to $120\times0.1/20.1\approx0.6$ N/m. Strictly, the limit applies to the sum weighted with the lever arms; the window for the plain sum is shifted by about $\sigma_1h_1(h_1+h_2)/h_s$, which is 0.1 N/m in our example. The reading sets no limit on either stress. The values used here are listed in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
INPUTS (wafer: rough GaAs values; films: model values)
wafer c11, c12, c44: 119, 54, 59 GPa
wafer diameter: 100 mm; thickness: 600 um
wafer density: 5300 kg/m^3
film thicknesses, lower and upper: 400, 100 nm
film biaxial moduli: 150, 400 GPa
film misfit stresses: 300, -1200 MPa
expansion of wafer, lower, upper: 6, 17, 5 ppm/K
RESULTS
wafer biaxial modulus: 124.0 GPa
stress-thickness products: 120.0, -120.0 N/m
curvature, lower film only, thin-film law: 0.016130 1/m
curvature, lower film only, laminate: 0.016089 1/m
radius of curvature, lower film only: 62.2 m
bow, lower film only: 20.11 um
curvature, both films, laminate: -1.3388e-05 1/m
curvature, both films, remainder formula: -1.3442e-05 1/m
bow, both films: -16.73 nm
bow, layer order swapped: 16.73 nm
bow change on adding upper film: -20.13 um
final film stresses: 300.001, -1199.998 MPa
final film stresses: 0.00187, -0.00749 eV/A^3
film elastic strains: 0.200, -0.300 percent
wafer stress under the films: 0.497 kPa
upper stress for exact flatness: -1199.000 MPa
film energies: 0.240, 0.360 J/m^2
stress factor 0.0: bow 0.00 nm, energy 0.000 J/m^2
stress factor 0.5: bow -8.37 nm, energy 0.150 J/m^2
stress factor 1.0: bow -16.73 nm, energy 0.600 J/m^2
NEGLECTED OR DISTURBING EFFECTS
bow with upper film 1 percent thicker: -0.218 um
bow change on heating by 50 K: -5.18 um
film stresses after heating: 217.7, -1179.3 MPa
gravity sag, edge support, isotropic estimate: 7.25 um
lower-film bow / wafer thickness: 0.0335
FINITE-ELEMENT DISC (wafer thickness 1, films 0.08 and 0.02)
lower film stressed, K/K_ref laminate, disc: 1.00000, 1.00000
products cancel, K/K_ref laminate, disc: -0.10817, -0.10817
exact flatness, K/K_ref laminate, disc: 0.00000, 0.00000
disc film stresses, products cancel: 305.3, -1184.4 MPa
stress two wafer thicknesses from edge / interior: 1.0000, 1.0000
\end{verbatim}
